Appendix: Piezoelectric response of D3h layers, from symmetry to valley Chern numbers

Conventions. The layer lies in the xy plane, with x along an armchair direction. The elementary charge is e > 0, and an electron carries −e. The strain u_ij is the symmetric tensor strain, so the engineering shear is 2u_xy. P is the change in dipole moment per area, in C/m, to first order in strain and at zero external field. Its in-plane part is measured by the charge that crosses cell edges moving with the strain. "Clamped-ion" means that the atoms keep their fractional coordinates within the strained cell.

PROBLEM 1. The tensor allowed by symmetry

Find the most general linear relation between P and in-plane strain for a layer of symmetry D3h whose vertical mirror plane contains x.

Solution. Combine the in-plane components into complex numbers:

p = P_x + iP_y, w = (u_xx − u_yy) + 2iu_xy, s = u_xx + u_yy.

A rotation by φ multiplies p by exp(iφ) and w by exp(2iφ), and leaves s unchanged. The general real-linear relation is

p = αs + μw + νw*,

with complex α, μ and ν. For the threefold rotation, φ = 2π/3, the left side acquires exp(iφ). The three terms on the right acquire 1, exp(2iφ) and exp(−2iφ). Since exp(−2iφ) = exp(iφ) at this angle, the third term survives, while α = μ = 0.

The mirror y → −y replaces p by p* and w by w*, so ν is real. Call it e11. Then

P_x = e11 (u_xx − u_yy), P_y = −2e11 u_xy.

The horizontal mirror z → −z reverses P_z but leaves in-plane strain unchanged, hence P_z = 0. One coefficient remains.

PROBLEM 2. From strain to stress

Let C11 and C12 be the two-dimensional elastic constants in N/m. Find the coefficient d11 that gives P in terms of stress, and the response to a uniaxial tension T (force per width) at angle θ to x.

Solution. A threefold axis makes the in-plane elasticity of the sheet isotropic, so

σ_xx − σ_yy = (C11 − C12)(u_xx − u_yy), σ_xy = (C11 − C12) u_xy.

Substitution into Problem 1 gives P_x = d11 (σ_xx − σ_yy) and P_y = −2d11 σ_xy, with

d11 = e11/(C11 − C12).

The uniaxial tension has σ_xx − σ_yy = T cos 2θ and 2σ_xy = T sin 2θ. Therefore

P_x = d11 T cos 2θ, P_y = −d11 T sin 2θ.

The magnitude |d11| T does not depend on θ. When the tension axis turns by θ, the polarization turns by −2θ.

PROBLEM 3. Strain shifts the two valleys oppositely

Take a two-site honeycomb model with one orbital per site. Site A has energy −Δ/2 and site B has energy +Δ/2, with Δ > 0. The bonds from A to B are

δ1 = d(1, 0), δ2 = d(−1/2, √3/2), δ3 = d(−1/2, −√3/2),

and each has hopping t > 0. A bond whose length changes by the fraction η_j has hopping t(1 − βη_j). Anisotropic strain leaves the site energies unchanged to first order. Find how strain moves the band extrema.

Solution. Use the momentum k that moves with the lattice, so that k·δ_j keeps its unstrained form. The off-diagonal element of the Hamiltonian is

f(k) = Σ_j t_j exp(ik·δ_j).

Without strain it vanishes at K_τ = τ(0, 4π/(3√3 d)), where τ = ±1. There the three phase factors are 1, exp(2πiτ/3) and exp(−2πiτ/3). With k = K_τ + q, expansion to first order in q gives

f = iv(q_x + iτq_y), v = 3td/2.

The fractional bond changes are

η1 = u_xx,
η2 = u_xx/4 + 3u_yy/4 − (√3/2)u_xy,
η3 = u_xx/4 + 3u_yy/4 + (√3/2)u_xy.

At K_τ they add to f the amount

δf = −(3βt/4)[(u_xx − u_yy) − 2iτu_xy].

Setting δf = iv(A_x + iτA_y) gives

A = τ (β/2d) (2u_xy, u_xx − u_yy).

Strain thus replaces q by q + A, and the extremum moves to q = −A. The shift has opposite signs in the two valleys, and its length is

|A| = β|u|/(2d), |u| = √[(u_xx − u_yy)² + 4u_xy²].

Terms of order u times qd have been dropped here. Problem 6 restores them.

PROBLEM 4. The valley Chern numbers

Define the Berry connection a = i⟨u|∇u⟩ of the filled band, where |u⟩ is its cell-periodic state, and the curvature Ω = ∂_x a_y − ∂_y a_x. Find C_τ = ∫ d²q Ω/(2π) for the Dirac Hamiltonian of valley τ.

Solution. Write the Hamiltonian as h·σ, where σ holds the Pauli matrices and f = h_x − ih_y. Then

h = (−τvq_y, −vq_x, −Δ/2).

The lower state of a two-level system has curvature equal to plus one half of the solid angle swept by h:

Ω = h·(∂_x h × ∂_y h)/(2|h|³).

The cross product is (0, 0, −τv²), so

Ω = τv²Δ / [4(v²q² + Δ²/4)^(3/2)].

The angular integral cancels the factor 2π, which leaves

C_τ = τ ∫₀^∞ dq q v²Δ / [4(v²q² + Δ²/4)^(3/2)] = τ/2.

The valley Chern numbers are +1/2 and −1/2, and their sum is zero. Their values do not depend on the size of Δ. A spin-dependent gap therefore leaves them unchanged as long as it stays positive for both spins.

PROBLEM 5. The Dirac-limit coefficient

Combine the shifts and the Chern numbers into e11, with both spin species filled.

Solution. Atoms with fixed fractional coordinates carry no charge across the moving cell edges, so the clamped-ion response comes from the electrons. Let the strain grow with a parameter λ while the gap stays open. The Berry-phase theory of polarization gives, for two spins,

dP_i/dλ = −2e ∫ d²k/(2π)² Ω_λi, Ω_λi = ∂_λ a_i − ∂_i a_λ.

In each valley the Hamiltonian depends on q + A. Hence ∂_λ acts as (dA_j/dλ)∂_j, and the mixed curvature becomes

Ω_λx = −(dA_y/dλ)Ω, Ω_λy = (dA_x/dλ)Ω.

Integration over q and a sum over valleys yield

P_x = (e/π) Σ_τ C_τ A_y, P_y = −(e/π) Σ_τ C_τ A_x.

Both C_τ and A change sign with τ, so the valleys add. Inserting the results of Problems 3 and 4,

P_x = (eβ/2πd)(u_xx − u_yy), P_y = −(eβ/2πd) 2u_xy.

This is the form required by Problem 1, with

e11 = eβ/(2πd) in the limit Δ/t → 0.

The sign belongs to an x axis that points along a bond from the low-energy site A to the high-energy site B. Reversing x reverses the sign of e11.

PROBLEM 6. The correction from a finite gap

Keep the full band structure of the model in Problem 3. Find e11 for any r = Δ/t > 0, and show that the correction to the Dirac limit starts at order Δ/t.

Solution. Choose the traceless strain u_xx = λ/2, u_yy = −λ/2, for which e11 = dP_x/dλ. With p_j = exp(ik·δ_j) and W = p1 − (p2 + p3)/2, the two derivatives of f are proportional to each other:

∂_λ f = −(βt/2)W, ∂f/∂k_x = itd W.

The solid-angle formula, with λ and k_x as its two variables, gives

Ω_λx = −βΔt²d |W|²/(8|h|³), |h|² = |f|² + Δ²/4.

Consequently

e11 = (eβΔt²d/4) ∫ d²k/(2π)² |W|²/|h|³.

Threefold symmetry makes the integrals of |∂f/∂k_x|²/|h|³ and |∂f/∂k_y|²/|h|³ equal. With ε = |f|/t, direct multiplication of the phase factors gives

|∂f/∂k_x|² + |∂f/∂k_y|² = t²d²(9 − ε²)/2.

Under the integral, |W|² may therefore be replaced by (9 − ε²)/4. The unit cell has area 3√3 d²/2, so

e11 = (eβ/2πd) R(r),
R(r) = (πr/(12√3)) ⟨(9 − ε²)/(ε² + r²/4)^(3/2)⟩,

where the brackets denote the average over the Brillouin zone. In the variables a = 3k_x d/2 and b = √3 k_y d/2,

ε² = 1 + 4cos²b + 4cos a cos b,
⟨F⟩ = (2/π²) ∫₀^(π/2) db ∫₀^π da F.

For small r, let g(ε) be the normalized distribution of ε over the zone, which extends from 0 to 3. The two Dirac cones give g = 2ε/(√3π) + O(ε³). No term in ε² appears, because the leading trigonal distortion of the constant-energy contours varies as the cosine of three times the polar angle of q and leaves their area unchanged at that order.

The linear part of g, multiplied by 9, contributes to R the amount

1 − r/(2√(9 + r²/4)).

What remains of (9 − ε²)g starts at ε³, so its integral against (ε² + r²/4)^(−3/2) stays finite as r → 0. The prefactor r makes this contribution of order r too. Therefore

R = 1 − κr + terms that vanish faster than r.

This confirms the Dirac limit, including the terms dropped in Problem 3. Numerical evaluation of the zone average gives:

Δ/t = 0.1: R = 0.9886, (1 − R)/r = 0.114
Δ/t = 0.2: R = 0.9751, (1 − R)/r = 0.125
Δ/t = 0.4: R = 0.9419, (1 − R)/r = 0.145

Linear extrapolation of (1 − R)/r from the first two rows to r = 0 gives κ ≈ 0.10. The coefficient is positive, so the finite gap reduces e11.

PROBLEM 7. Janus MoSSe

In Janus MoSSe the S and Se planes lie on opposite sides of the Mo plane. (a) Find the piezoelectric tensor for in-plane strain. (b) Evaluate it for a model layer of this kind. (c) Find the polarization and the change in potential step across the isolated layer under a tension T = 1 N/m at θ = π/6.

Solution. (a) The two unlike outer planes remove the horizontal mirror. The threefold axis and the vertical mirrors remain, and the symmetry is C3v. The in-plane argument of Problem 1 used those elements alone, so e11 keeps its form. The component P_z is unchanged by rotations about z, whereas w acquires a phase. Hence P_z can couple to s but not to w:

P_z = e31 (u_xx + u_yy).

With columns for u_xx, u_yy and 2u_xy, the tensor is

P_x: e11, −e11, 0
P_y: 0, 0, −e11
P_z: e31, e31, 0

Reflection in the layer plane exchanges S and Se. It reverses e31 and preserves e11. Since σ_xx + σ_yy = (C11 + C12)(u_xx + u_yy), the out-of-plane stress coefficient is

d31 = e31/(C11 + C12).

(b) Let site A of the model stand for the S–Se column and site B for Mo. All material parameters here are assumed: an in-plane bond projection d = 0.19 nm, β = 3, t = 1 eV, Δ = 1.5 eV, clamped-ion elastic constants C11 = 130 N/m and C12 = 30 N/m, and e31 = 4.0 × 10⁻¹¹ C/m. The in-plane two-site model does not determine e31, which therefore enters as a separate parameter.

The Dirac-limit formula gives

eβ/(2πd) = 4.03 × 10⁻¹⁰ C/m.

At Δ/t = 1.5 the zone average gives R = 0.682, and therefore

e11 = 2.75 × 10⁻¹⁰ C/m.

The stress coefficients of the model layer are

d11 = 2.75 pm/V, d31 = 0.250 pm/V.

(c) Problem 2 supplies the in-plane components. For the out-of-plane component, σ_xx + σ_yy = T at every θ. Thus

P_x = d11 T/2 = 1.37 × 10⁻¹² C/m,
P_y = −(√3/2) d11 T = −2.38 × 10⁻¹² C/m,
P_z = d31 T = 2.50 × 10⁻¹³ C/m.

The ratio of the out-of-plane to the in-plane magnitude is d31/d11 = 0.0910, whatever the direction of the tension.

A sheet with dipole density P_z along +z raises the electrostatic potential above it relative to that below it by P_z/ε0. The tension therefore changes the potential step by

δV = d31 T/ε0 = 28.2 mV.

Equal biaxial tension separates the two coefficients. It has w = 0, so the in-plane polarization vanishes. For a tension T along both axes, P_z = 2d31 T. The in-plane response of the model layer thus carries the valley Chern numbers through e11, while the out-of-plane response measures the missing horizontal mirror through e31.